**Mott-Schottky line of a depleted film behind a Helmholtz layer**

For an n-type film in depletion, $1/C^2=\frac{2}{\varepsilon eN}(V-kT/e)+1/C_H^2$. Here $C$ is the total differential capacitance per area, $V$ the electrode potential measured from flat band, $\varepsilon$ the film permittivity, $N$ the donor density and $C_H$ the constant Helmholtz capacitance. The program solves the nonlinear Poisson equation on a grid, differentiates the charge, and asserts that the fitted slope and zero agree with this formula for finite and for practically infinite $C_H$. It makes the same comparison at ten times the doping, still with Boltzmann electrons. For Fermi-Dirac electrons at the original doping it asserts the same slope, but a zero in which a degenerate offset of 34.5 mV replaces $kT/e$. Further assertions cover a fixed dc Helmholtz drop, subtraction of $1/C_H$ from the data, a fully depleted thin film, and the general slope identity with nonlinear permittivity and a diffuse layer. The output shows a slope of 0.0564 cm⁴/(µF² V) with and without the Helmholtz layer, while the extrapolated zero moves from 25.7 to −18.6 mV. The material parameters are rough values for an anodic oxide on tungsten, and the nonlinear permittivity coefficient is an assumed order of magnitude.

## Check in Python

```python
"""Mott-Schottky plot of a depleted n-type film behind a Helmholtz layer.

Result under test, with V = electrode potential minus flat-band potential:
    1/C^2 = 2/(eps*e*N) * (V - kT/e) + 1/C_H^2
so C_H leaves the slope alone and moves the extrapolated zero by
    -eps*e*N/(2*C_H^2).
C: total differential capacitance per area; C_H: constant Helmholtz
capacitance; N: donor density; eps: film permittivity; Q: film charge
per area; phi: band bending. SI units inside, practical units in print.
The reference side is a grid solution of the nonlinear Poisson equation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit, gamma

q, kB, eps0 = const.e, const.k, const.epsilon_0
hbar, m_e = const.hbar, const.m_e

# Rough typical values for an anodic oxide film on tungsten
T = 298.15
eps_r = 50.0
eps = eps_r * eps0
N = 5e25
thickness_film = 40e-9
C_H = 0.20
formation_voltage = 20.0
gap_eV = 3.0
beta = 1e10            # E = D/eps + beta*D^3, assumed order of magnitude
salt_molar = 1.0       # 1:1 electrolyte, mol/L
eps_water = 78.0 * eps0
T_warm = 333.15
VT = kB * T / q
GRID = 0.02e-9
IDEAL = 1e5            # practically infinite Helmholtz capacitance, F/m^2


def boltzmann(phi):
    """Electron density over N, and its derivative with respect to phi."""
    ratio = np.exp(-phi / VT)
    return ratio, -ratio / VT


def film_state(V, helmholtz, donors=N, thickness=thickness_film,
               electrons=boltzmann, step=GRID):
    """Solve Poisson's equation; return film-side charge Q and phi(0)."""
    n = int(round(thickness / step))
    g = eps / step
    phi = np.zeros(n)
    weight = np.full(n, q * donors * step)
    weight[0] *= 0.5
    bands = np.zeros((3, n))
    bands[0, 1:] = -g
    bands[2, :-1] = -g
    for _ in range(300):
        ratio, slope = electrons(phi)
        right = np.append(phi[1:], 0.0)
        res = weight * (1 - ratio) + g * (phi - right)
        res[1:] += g * (phi[1:] - phi[:-1])
        res[0] -= helmholtz * (V - phi[0])
        bands[1] = 2 * g - weight * slope
        bands[1, 0] += helmholtz - g
        delta = solve_banded((1, 1), bands, -res)
        phi = phi + delta
        if np.max(np.abs(delta)) < 1e-9:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    ratio0 = electrons(phi[:1])[0][0]
    Q = g * (phi[0] - phi[1]) + weight[0] * (1 - ratio0)
    return Q, phi[0]


def capacitance(V, helmholtz, dv=2e-3, **kw):
    upper = film_state(V + dv, helmholtz, **kw)[0]
    lower = film_state(V - dv, helmholtz, **kw)[0]
    return (upper - lower) / (2 * dv)


def fit_line(volts, helmholtz, **kw):
    """Slope, extrapolated zero and worst relative misfit of 1/C^2."""
    y = np.array([capacitance(v, helmholtz, **kw) for v in volts])**-2
    slope, constant = np.polyfit(volts, y, 1)
    misfit = np.max(np.abs(slope * volts + constant - y) / y)
    return slope, -constant / slope, misfit


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# Main result against the Poisson solution
k_ms = 2 / (eps * q * N)
shift = -eps * q * N / (2 * C_H**2)
volts = np.linspace(0.5, 1.5, 11)
slope_H, zero_H, misfit_H = fit_line(volts, C_H)
slope_0, zero_0, misfit_0 = fit_line(volts, IDEAL)
slope_c, zero_c, _ = fit_line(volts, C_H, step=2 * GRID)
assert abs(slope_H / k_ms - 1) < 2e-4
assert abs(slope_0 / k_ms - 1) < 2e-4
assert abs(zero_H - (VT + shift)) < 2e-4
assert abs(zero_0 - VT) < 2e-4
assert max(misfit_H, misfit_0) < 1e-4
assert abs(slope_c / slope_H - 1) < 1e-4 and abs(zero_c - zero_H) < 1e-4

# Ten times the doping: the shift must grow tenfold
dense = 10 * N
slope_d, zero_d, _ = fit_line(np.linspace(1.0, 1.5, 6), C_H, donors=dense)
assert abs(slope_d * eps * q * dense / 2 - 1) < 5e-4
assert abs(zero_d - (VT + 10 * shift)) < 1e-3

# Closed-form working points against the Poisson solution
table = []
for V in (0.5, 1.0, 1.5):
    inv_C = np.sqrt(k_ms * (V - VT) + 1 / C_H**2)
    Q = eps * q * N * (inv_C - 1 / C_H)
    Q_num, phi_num = film_state(V, C_H)
    assert abs(Q / Q_num - 1) < 2e-4
    assert abs(V - Q / C_H - phi_num) < 2e-4
    assert abs(capacitance(V, C_H) * inv_C - 1) < 2e-4
    table.append((V, Q, Q / C_H, V - Q / C_H, Q / (q * N), 1 / inv_C))

# Fixed dc Helmholtz drop, and subtraction of 1/C_H from the data
V_mid, dV = 1.0, 0.02
Cs = [capacitance(V_mid + s * dV, IDEAL) for s in (-1, 0, 1)]
Ct = [capacitance(V_mid + s * dV, C_H) for s in (-1, 0, 1)]
frozen = ((1 / Cs[2] + 1 / C_H)**2 - (1 / Cs[0] + 1 / C_H)**2)
frozen /= 2 * dV * k_ms
subtracted = ((1 / Ct[2] - 1 / C_H)**2 - (1 / Ct[0] - 1 / C_H)**2)
subtracted /= 2 * dV * k_ms
C_sc_mid = 1 / (1 / Ct[1] - 1 / C_H)
assert abs(frozen - (1 + Cs[1] / C_H)) < 2e-3
assert abs(subtracted - C_H / (C_H + C_sc_mid)) < 2e-3

# At 1.5 V a 6 nm film, well below the depletion width, loses the slope
thin = 6e-9
Ca, Cb = [capacitance(1.5 + s * dV, C_H, thickness=thin) for s in (-1, 1)]
thin_ratio = (Cb**-2 - Ca**-2) / (2 * dV * k_ms)
assert abs(thin_ratio) < 0.05


# Degenerate electrons: only the intercept should move
def fermi(order, eta):
    """Normalised Fermi-Dirac integral, with t = s^2."""
    def integrand(s):
        return 2 * s**(2 * order + 1) * expit(eta - s * s)
    value = quad(integrand, 0, 9, epsabs=0, epsrel=1e-9, limit=200)[0]
    return value / gamma(order + 1)


N_c = 2 * (m_e * kB * T / (2 * np.pi * hbar**2))**1.5
eta = brentq(lambda x: fermi(0.5, x) - N / N_c, -5, 20)
u_grid = np.linspace(0, 40, 161)
log_ratio = CubicSpline(
    u_grid, [np.log(fermi(0.5, eta - u) * N_c / N) for u in u_grid])


def degenerate(phi):
    u = np.clip(phi / VT, 0, 40)
    ratio = np.exp(log_ratio(u))
    return ratio, ratio * log_ratio(u, 1) / VT


offset_FD = VT * fermi(1.5, eta) / fermi(0.5, eta)
slope_FD, zero_FD, _ = fit_line(volts, C_H, electrons=degenerate)
assert abs(slope_FD / k_ms - 1) < 3e-4
assert abs(zero_FD - (offset_FD + shift)) < 3e-4

# General slope identity: nonlinear film plus diffuse layer
n_salt = salt_molar * 1e3 * const.N_A
A_diff = np.sqrt(8 * eps_water * kB * T * n_salt)


def diffuse_drop(Q):
    return 2 * VT * np.arcsinh(Q / A_diff)


def total_drop(Q):
    width = Q / (q * N)

    def field(x):
        D = q * N * (width - x)
        return D / eps + beta * D**3
    return quad(field, 0, width)[0] + VT + Q / C_H + diffuse_drop(Q)


def general_C(V, dv=1e-3):
    Qs = [brentq(lambda x: total_drop(x) - V - s * dv, 1e-4, 0.5,
                 xtol=1e-15, rtol=1e-14) for s in (-1, 1)]
    return (Qs[1] - Qs[0]) / (2 * dv)


def permittivity_effect(Q):
    return 3 * beta * eps * Q**2


def diffuse_effect(Q):
    return -2 * VT * Q * eps * q * N / (A_diff**2 + Q**2)**1.5


Q_test = table[1][1]
V_test = total_drop(Q_test)
slope_num = (general_C(V_test + dV)**-2 - general_C(V_test - dV)**-2)
slope_num /= 2 * dV
slope_identity = k_ms * (1 + permittivity_effect(Q_test)
                         + diffuse_effect(Q_test))
assert abs(slope_num / slope_identity - 1) < 1e-3
# Diffuse-layer charge from the integrated ionic charge density
psi = diffuse_drop(Q_test)
work = quad(lambda p: 2 * q * n_salt * np.sinh(p / VT), 0, psi)[0]
assert abs(np.sqrt(2 * eps_water * work) / Q_test - 1) < 1e-6

Q_low, Q_top = table[0][1], table[2][1]
Q_scan = np.linspace(Q_low, Q_top, 201)
diffuse_max = np.max(np.abs(diffuse_effect(Q_scan)))

# Band-edge tunnelling exponent at the lowest potential, free-electron mass,
# for a sharp parabolic barrier; the thermal tail raises it to about 20
W_low = Q_low / (q * N)
bend_low = Q_low**2 / (2 * eps * q * N)
wkb = 2 * quad(lambda x: np.sqrt(2 * m_e * q * bend_low)
               * (1 - x / W_low) / hbar, 0, W_low)[0]
assert abs(wkb / (W_low * np.sqrt(2 * m_e * q * bend_low) / hbar) - 1) < 1e-8

# Printed numbers; 1 m^4/F^2 = 1e-4 cm^4/uF^2
show("Temperature", T, "K", 5)
show("Relative permittivity of film", eps_r, "")
show("Donor density", N * 1e-6, "cm^-3")
show("Film thickness", thickness_film * 1e9, "nm")
show("Helmholtz capacitance", C_H * 100, "uF/cm2")
show("Thermal voltage kT/e", VT * 1e3, "mV")
show("Slope from formula", k_ms * 1e-4, "cm4/(uF2 V)", 5)
show("Slope, Poisson, with C_H", slope_H * 1e-4, "cm4/(uF2 V)", 5)
show("Slope, Poisson, C_H infinite", slope_0 * 1e-4, "cm4/(uF2 V)", 5)
show("Term 1/C_H^2", 1e-4 / C_H**2, "cm4/uF2")
show("Intercept shift from formula", shift * 1e3, "mV")
show("Zero of 1/C^2 from formula", (VT + shift) * 1e3, "mV")
show("Zero, Poisson, with C_H", zero_H * 1e3, "mV")
show("Zero, Poisson, C_H infinite", zero_0 * 1e3, "mV")
show("Slope change on doubling grid step", slope_c / slope_H - 1, "", 2)
show("Zero change on doubling grid step", (zero_c - zero_H) * 1e3, "mV", 2)
print("V [V], Q [uC/cm2], V_H [V], phi [V], W [nm], C [uF/cm2], "
      "1/C^2 [cm4/uF2]")
for V, Q, VH, phi, W, C in table:
    print(f"{V:.1f}, {Q*100:.3f}, {VH:.4f}, {phi:.4f}, {W*1e9:.2f}, "
          f"{C*100:.3f}, {1e-4/C**2:.5f}")
show("Donor density, dense case", dense * 1e-6, "cm^-3")
show("Zero, dense case, formula", (VT + 10 * shift) * 1e3, "mV")
show("Zero, dense case, Poisson", zero_d * 1e3, "mV")
show("Potential for the local slope ratios", V_mid, "V")
show("Slope ratio, fixed dc Helmholtz drop", frozen, "")
show("Slope ratio, 1/C_H subtracted", subtracted, "")
show("Thin film thickness", thin * 1e9, "nm")
show("Slope ratio, thin film at 1.5 V", thin_ratio, "", 2)
show("Effective density of states, free mass", N_c * 1e-6, "cm^-3", 3)
show("Degenerate offset replacing kT/e", offset_FD * 1e3, "mV", 3)
show("Zero, Poisson, degenerate", zero_FD * 1e3, "mV", 3)
show("Slope ratio, Poisson, degenerate", slope_FD / k_ms, "", 5)
show("Assumed nonlinear coefficient beta", beta, "V m5/C3", 2)
show("Slope change, permittivity, at 0.5 V",
     100 * permittivity_effect(Q_low), "%", 2)
show("Slope change, permittivity, at 1.5 V",
     100 * permittivity_effect(Q_top), "%", 2)
show("Electrolyte concentration", salt_molar, "mol/L")
show("Largest slope change, diffuse layer", 100 * diffuse_max, "%", 2)
show("Tunnelling exponent, sharp barrier, 0.5 V", wkb, "", 3)
show("Tunnelling probability, sharp barrier, 0.5 V", np.exp(-wkb), "", 2)
show("Surface field in film at 1.5 V", Q_top / eps * 1e-8, "MV/cm", 3)
show("Formation voltage", formation_voltage, "V")
show("Formation field",
     formation_voltage / thickness_film * 1e-8, "MV/cm", 3)
show("Rough band gap", gap_eV, "eV", 2)
show("Band bending over gap at 1.5 V", table[2][3] / gap_eV, "", 2)
show("Warm electrolyte temperature", T_warm, "K", 5)
show("Zero moves on warming by", kB * (T_warm - T) / q * 1e3, "mV", 2)
assert table[2][3] < gap_eV
assert Q_top / eps < formation_voltage / thickness_film
print("OK")
```

It prints:

```
Temperature: 298.15 K
Relative permittivity of film: 50
Donor density: 5e+19 cm^-3
Film thickness: 40 nm
Helmholtz capacitance: 20 uF/cm2
Thermal voltage kT/e: 25.69 mV
Slope from formula: 0.056394 cm4/(uF2 V)
Slope, Poisson, with C_H: 0.056393 cm4/(uF2 V)
Slope, Poisson, C_H infinite: 0.056394 cm4/(uF2 V)
Term 1/C_H^2: 0.0025 cm4/uF2
Intercept shift from formula: -44.33 mV
Zero of 1/C^2 from formula: -18.64 mV
Zero, Poisson, with C_H: -18.64 mV
Zero, Poisson, C_H infinite: 25.69 mV
Slope change on doubling grid step: -6.9e-09
Zero change on doubling grid step: -0.00091 mV
V [V], Q [uC/cm2], V_H [V], phi [V], W [nm], C [uF/cm2], 1/C^2 [cm4/uF2]
0.5, 4.292, 0.2146, 0.2854, 5.36, 5.847, 0.02925
1.0, 6.727, 0.3363, 0.6637, 8.40, 4.172, 0.05744
1.5, 8.605, 0.4303, 1.0697, 10.74, 3.417, 0.08564
Donor density, dense case: 5e+20 cm^-3
Zero, dense case, formula: -417.6 mV
Zero, dense case, Poisson: -417.7 mV
Potential for the local slope ratios: 1 V
Slope ratio, fixed dc Helmholtz drop: 1.213
Slope ratio, 1/C_H subtracted: 0.7914
Thin film thickness: 6 nm
Slope ratio, thin film at 1.5 V: 0.0053
Effective density of states, free mass: 2.49e+19 cm^-3
Degenerate offset replacing kT/e: 34.5 mV
Zero, Poisson, degenerate: -9.84 mV
Slope ratio, Poisson, degenerate: 0.99999
Assumed nonlinear coefficient beta: 1e+10 V m5/C3
Slope change, permittivity, at 0.5 V: 2.4 %
Slope change, permittivity, at 1.5 V: 9.8 %
Electrolyte concentration: 1 mol/L
Largest slope change, diffuse layer: 0.51 %
Tunnelling exponent, sharp barrier, 0.5 V: 14
Tunnelling probability, sharp barrier, 0.5 V: 8.4e-07
Surface field in film at 1.5 V: 1.94 MV/cm
Formation voltage: 20 V
Formation field: 5 MV/cm
Rough band gap: 3 eV
Band bending over gap at 1.5 V: 0.36
Warm electrolyte temperature: 333.15 K
Zero moves on warming by: 3 mV
OK
```
